# Linearity and Null Voltage of a Vibrating Kelvin Probe: a numerical check

```python
"""Kelvin probe: the signed current amplitude is I(V) = G (V0 - V).

V  : voltage of the sample relative to the probe
V0 : null voltage = (sample work function - probe work function) / e
G  : slope magnitude, fixed by area, gap, stroke and frequency
The gap is gap + stroke*sin(theta), theta = omega*t. The signed amplitude
is the cos(theta) component of the current flowing into the sample.
Two readings (V1, I1), (V2, I2) give V0 = (I1 V2 - I2 V1)/(I1 - I2).
Simulations start from charge, energy or the circuit equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

e, eps0, kB = const.e, const.epsilon_0, const.k
nA = 1e-9

# Readings and round model parameters (SI units)
V1, I1, V2, I2 = 0.0, 3.0 * nA, 0.8, -1.0 * nA
area, gap, frequency = 1e-4, 1e-4, 200.0
phi_probe = 4.5                      # eV, assumed calibration
omega = 2 * np.pi * frequency
C0 = eps0 * area / gap


def null_from_readings(va, ia, vb, ib):
    return (ia * vb - ib * va) / (ia - ib)


def slope_formula(stroke):
    s = stroke / gap
    return omega * C0 * (2 / s) * (1 / np.sqrt(1 - s**2) - 1)


theta = np.linspace(0, 2 * np.pi, 4096, endpoint=False)
step = theta[1] - theta[0]


def simulated_amplitude(voltage, stroke, patches, mean_gap=gap):
    """Differentiate the charge in time and project on cos(theta).

    patches is a list of (area share, null voltage of that patch).
    """
    capacitance = eps0 * area / (mean_gap + stroke * np.sin(theta))
    charge = sum(share * capacitance * (voltage - v_patch)
                 for share, v_patch in patches)
    current = omega * (np.roll(charge, -1) - np.roll(charge, 1)) / (2 * step)
    return 2 * np.mean(current * np.cos(theta))


# Result from the two readings
G = (I1 - I2) / (V2 - V1)
V0 = null_from_readings(V1, I1, V2, I2)
phi_sample = phi_probe + V0
stroke = brentq(lambda x: slope_formula(x) - G, 1e-3 * gap, 0.95 * gap)
assert abs(V0 - 0.6) < 1e-12

# Charge law from minimization of the energy over transferred electrons
for capacitance in (0.7 * C0, 1.6 * C0):
    for voltage in (0.0, V0, 0.8, 1.2):
        def energy(n7):              # eV / 1e7, n7 in units of 1e7 electrons
            return (n7 * (phi_sample - phi_probe - voltage)
                    + n7**2 * 1e7 * e / (2 * capacitance))
        best = minimize_scalar(energy, bracket=(-20.0, 20.0), tol=1e-10)
        charge = best.x * 1e7 * e
        assert abs(charge - capacitance * (voltage - V0)) < 1e-6 * capacitance

# Time-domain current reproduces the readings and stays on the line
uniform = [(1.0, phi_sample - phi_probe)]
sim1 = simulated_amplitude(V1, stroke, uniform)
sim2 = simulated_amplitude(V2, stroke, uniform)
sim3 = simulated_amplitude(1.2, stroke, uniform)
assert abs(sim1 - I1) < 1e-5 * I1    # finite-difference error about 1e-6
assert abs(sim2 - I2) < 1e-5 * I1
assert abs(sim3 - G * (V0 - 1.2)) < 1e-5 * I1

# Recovery of a different null, with a different stroke and voltages
hidden = [(1.0, -0.37)]
ia = simulated_amplitude(0.25, 0.7 * gap, hidden)
ib = simulated_amplitude(-0.9, 0.7 * gap, hidden)
assert abs(null_from_readings(0.25, ia, -0.9, ib) + 0.37) < 1e-9

# Readings without signs admit a second line
V_false = null_from_readings(V1, abs(I1), V2, abs(I2))

# Large load resistance: integrate the circuit equation to its steady state
R_load = 1e8
load = omega * R_load * C0
s = stroke / gap


def loaded_amplitude(voltage):
    drive = voltage - (phi_sample - phi_probe)
    start = 24 * np.pi
    solution = solve_ivp(
        lambda t, y: (drive - y * (1 + s * np.sin(t))) / load,
        (0, start + 2 * np.pi), [0.0], t_eval=start + theta,
        rtol=1e-9, atol=1e-12, method="DOP853")
    y = solution.y[0]
    rate = (drive - y * (1 + s * np.sin(theta))) / load
    return omega * C0 * 2 * np.mean(rate * np.cos(theta))


L1, L2, L3 = (loaded_amplitude(v) for v in (V1, V2, 1.2))
V0_loaded = null_from_readings(V1, L1, V2, L2)
assert abs(L1) > 0.05 * I1           # chosen phase component is not zero
assert abs(V0_loaded - V0) < 1e-6
assert abs(L3 - (L1 + (L2 - L1) * 1.2 / 0.8)) < 1e-6 * abs(L1)

# Reading noise: derivative formula against random sampling
noise = 0.05 * nA
sens1 = -I2 * (V2 - V1) / (I1 - I2)**2
sens2 = I1 * (V2 - V1) / (I1 - I2)**2
sigma_V0 = noise * np.hypot(sens1, sens2)
rng = np.random.default_rng(7)
draws = null_from_readings(V1, I1 + noise * rng.standard_normal(200000),
                           V2, I2 + noise * rng.standard_normal(200000))
assert abs(np.std(draws) / sigma_V0 - 1) < 0.02   # sampling error 0.2 %

# Common pickup current
pickup = 0.05 * nA
shift_pickup = null_from_readings(V1, I1 + pickup, V2, I2 + pickup) - V0
assert abs(shift_pickup - pickup / G) < 1e-12

# A patch of lower work function on part of the sample
share, lowering = 0.10, 0.20
patched = [(1 - share, V0), (share, V0 - lowering)]
V0_patch = brentq(lambda v: simulated_amplitude(v, stroke, patched), 0, 1)
assert abs(V0_patch - (V0 - share * lowering)) < 1e-9

# Mean gap drifts between the two readings
drift = 1e-6
I2_drift = simulated_amplitude(V2, stroke, uniform, gap + drift)
shift_drift = null_from_readings(V1, sim1, V2, I2_drift) - V0

# Electrostatic pull at V = 0, from the slope of the field energy
stiffness = 100.0


def field_energy(d):
    return 0.5 * eps0 * area / d * V0**2


dd = 1e-4 * gap
pull = abs(field_energy(gap + dd) - field_energy(gap - dd)) / (2 * dd)
assert abs(pull / (eps0 * area * V0**2 / (2 * gap**2)) - 1) < 1e-6
pull_fraction = pull / stiffness / gap

# Other neglected effects
radius = np.sqrt(area / np.pi)
edge_fraction = 2 * gap / radius     # edge strip one gap wide / plate area
R_input = 1e4
min_gap = gap - stroke
max_field = max(abs(V1 - V0), abs(V2 - V0)) / min_gap
temperature = 300.0
richardson = 4 * np.pi * const.m_e * kB**2 * e / const.h**3
thermionic = (area * richardson * temperature**2
              * np.exp(-phi_probe * e / (kB * temperature)))
barrier = min(phi_probe, phi_sample - V2)
tunnel_exponent = (2 * min_gap * np.sqrt(2 * const.m_e * barrier * e)
                   / const.hbar)
assert max_field < 3e6 and thermionic < 1e-6 * nA and tunnel_exponent > 100

print(f"reading 1: {I1/nA:.1f} nA at {V1:.1f} V")
print(f"reading 2: {I2/nA:.1f} nA at {V2:.1f} V")
print(f"slope magnitude G: {G/nA:.3f} nA/V")
print(f"null voltage V0: {V0:.3f} V")
print(f"false null if signs are dropped: {V_false:.3f} V")
print(f"simulated amplitude at 0 V: {sim1/nA:.4f} nA")
print(f"simulated amplitude at 0.8 V: {sim2/nA:.4f} nA")
print(f"simulated amplitude at 1.2 V: {sim3/nA:.4f} nA")
print(f"probe work function (assumed): {phi_probe:.2f} eV")
print(f"sample work function: {phi_sample:.2f} eV")
print(f"plate area: {area*1e4:.2f} cm2")
print(f"mean gap: {gap*1e3:.3f} mm")
print(f"frequency: {frequency:.0f} Hz")
print(f"capacitance at mean gap C0: {C0*1e12:.3f} pF")
print(f"capacitance modulation G/omega: {G/omega*1e12:.3f} pF")
print(f"stroke from slope: {stroke*1e6:.2f} um")
print(f"stroke / mean gap: {s:.4f} (no unit)")
print(f"small-stroke slope omega*C0*s: {omega*C0*s/nA:.3f} nA/V")
print(f"smallest gap: {min_gap*1e6:.2f} um")
print(f"load resistance in circuit test: {R_load/1e6:.0f} Mohm")
print(f"omega*R*C0 in circuit test: {load:.3f} (no unit)")
print(f"loaded amplitude at 0 V: {L1/nA:.4f} nA")
print(f"loaded amplitude at 0.8 V: {L2/nA:.4f} nA")
print(f"null with load resistance: {V0_loaded:.5f} V")
print(f"rms noise per reading (assumed): {noise/nA:.3f} nA")
print(f"sensitivity dV0/dI1: {sens1*nA:.3f} V/nA")
print(f"sensitivity dV0/dI2: {sens2*nA:.3f} V/nA")
print(f"rms error of null, formula: {sigma_V0*1e3:.2f} mV")
print(f"rms error of null, sampling: {np.std(draws)*1e3:.2f} mV")
print(f"pickup current (assumed): {pickup/nA:.3f} nA")
print(f"null shift from pickup: {shift_pickup*1e3:.2f} mV")
print(f"patch area share (assumed): {share*100:.0f} %")
print(f"patch work-function lowering (assumed): {lowering:.2f} eV")
print(f"null shift from patch: {(V0_patch-V0)*1e3:.2f} mV")
print(f"gap drift between readings (assumed): {drift*1e6:.1f} um")
print(f"null shift from gap drift: {shift_drift*1e3:.2f} mV")
print(f"edge strip / plate area: {edge_fraction*100:.2f} %")
print(f"probe spring stiffness (assumed): {stiffness:.0f} N/m")
print(f"electrostatic pull at 0 V: {pull*1e9:.2f} nN")
print(f"gap change by pull / gap: {pull_fraction:.2e} (no unit)")
print(f"amplifier input resistance (assumed): {R_input/1e3:.0f} kohm")
print(f"omega*R*C0 of amplifier: {omega*R_input*C0:.2e} (no unit)")
print(f"largest gap field: {max_field*1e-8:.2e} MV/cm")
print(f"temperature: {temperature:.0f} K")
print(f"thermionic current bound: {thermionic/nA:.1e} nA")
print(f"lowest tunnelling barrier: {barrier:.2f} eV")
print(f"tunnelling exponent: {tunnel_exponent:.2e} (no unit)")
print("no test failed")
```

Output:

```
reading 1: 3.0 nA at 0.0 V
reading 2: -1.0 nA at 0.8 V
slope magnitude G: 5.000 nA/V
null voltage V0: 0.600 V
false null if signs are dropped: 1.200 V
simulated amplitude at 0 V: 3.0000 nA
simulated amplitude at 0.8 V: -1.0000 nA
simulated amplitude at 1.2 V: -3.0000 nA
probe work function (assumed): 4.50 eV
sample work function: 5.10 eV
plate area: 1.00 cm2
mean gap: 0.100 mm
frequency: 200 Hz
capacitance at mean gap C0: 8.854 pF
capacitance modulation G/omega: 3.979 pF
stroke from slope: 39.58 um
stroke / mean gap: 0.3958 (no unit)
small-stroke slope omega*C0*s: 4.404 nA/V
smallest gap: 60.42 um
load resistance in circuit test: 100 Mohm
omega*R*C0 in circuit test: 1.113 (no unit)
loaded amplitude at 0 V: 1.2043 nA
loaded amplitude at 0.8 V: -0.4014 nA
null with load resistance: 0.60000 V
rms noise per reading (assumed): 0.050 nA
sensitivity dV0/dI1: 0.050 V/nA
sensitivity dV0/dI2: 0.150 V/nA
rms error of null, formula: 7.91 mV
rms error of null, sampling: 7.90 mV
pickup current (assumed): 0.050 nA
null shift from pickup: 10.00 mV
patch area share (assumed): 10 %
patch work-function lowering (assumed): 0.20 eV
null shift from patch: -20.00 mV
gap drift between readings (assumed): 1.0 um
null shift from gap drift: 3.37 mV
edge strip / plate area: 3.54 %
probe spring stiffness (assumed): 100 N/m
electrostatic pull at 0 V: 15.94 nN
gap change by pull / gap: 1.59e-06 (no unit)
amplifier input resistance (assumed): 10 kohm
omega*R*C0 of amplifier: 1.11e-04 (no unit)
largest gap field: 9.93e-05 MV/cm
temperature: 300 K
thermionic current bound: 2.7e-60 nA
lowest tunnelling barrier: 4.30 eV
tunnelling exponent: 1.28e+06 (no unit)
no test failed
```
